\section*{When the heavy-hole contour is concave at [100]}

\section*{Problem}

Near the top of the valence band of a cubic semiconductor, count hole energy as positive downwards from the band edge and write $K=\hbar^2/(2m_0)$. The four-band Luttinger Hamiltonian is
\begin{equation}
H=K\Big[\big(\gamma_1+\tfrac52\gamma_2\big)k^2-2\gamma_2\sum_i k_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big],
\label{H}
\end{equation}
where $J_i$ are the dimensionless spin-$\tfrac32$ matrices. Take $\gamma_2>0$ and $\gamma_1>2\gamma_2$.

(a) Show that the heavy-hole contour $E=E_0>0$ in the plane $k_z=0$ is concave at [100], that is, dented towards the origin, when
\begin{equation}
3(\gamma_3^2-\gamma_2^2)>\gamma_2(\gamma_1-2\gamma_2).
\label{crit}
\end{equation}

(b) Can the contour be concave elsewhere? What does a dent do to the hole velocity?

(c) Test Si, Ge and GaAs on the 25 meV contour, using the rough parameters $(\gamma_1,\gamma_2,\gamma_3)=(4.3,0.34,1.4)$, $(13,4.2,5.7)$ and $(7.0,2.1,2.9)$.

(d) Examine how the split-off band, the conduction band, the missing inversion symmetry of GaAs and collisions affect the answer.

\section*{Solution}

\subsection*{(a) The contour and its curvature}

Since $\sum_i k_i^2=k^2$, we can write $H=K(\gamma_1k^2-T)$. For $k_z=0$,
\begin{equation}
T=2\gamma_2\sum_{i=x,y}k_i^2\big(J_i^2-\tfrac54\big)+2\gamma_3k_xk_y(J_xJ_y+J_yJ_x).
\end{equation}
Splitting the first sum into symmetric and antisymmetric parts gives
\begin{align}
T={}&\gamma_2k^2\big(J_x^2+J_y^2-\tfrac52\big)+\gamma_2(k_x^2-k_y^2)(J_x^2-J_y^2)\nonumber\\
&+2\gamma_3k_xk_y(J_xJ_y+J_yJ_x).
\end{align}
Use eigenstates of $J_z$. Because $J_x^2+J_y^2=\tfrac{15}4-J_z^2$, the first bracket is $-1$ for $m=\pm\tfrac32$ and $+1$ for $m=\pm\tfrac12$. The other operators are $J_x^2-J_y^2=(J_+^2+J_-^2)/2$ and $J_xJ_y+J_yJ_x=(J_+^2-J_-^2)/(2i)$. They connect $\tfrac32$ with $-\tfrac12$, and $\tfrac12$ with $-\tfrac32$. In both cases the element of $J_+^2$ is $2\sqrt3$. Thus $T$ separates into
\begin{equation}
\begin{pmatrix}\mp\gamma_2k^2&c\\c^*&\pm\gamma_2k^2\end{pmatrix},\qquad
c=\sqrt3\,[\gamma_2(k_x^2-k_y^2)-2i\gamma_3k_xk_y].
\end{equation}
Both blocks have eigenvalues $\pm\sqrt{\gamma_2^2k^4+|c|^2}$. With $(k_x^2-k_y^2)^2=k^4-4k_x^2k_y^2$,
\begin{equation}
\gamma_2^2k^4+|c|^2=4\gamma_2^2k^4+12(\gamma_3^2-\gamma_2^2)k_x^2k_y^2 .
\end{equation}
The heavy hole has the smaller hole energy at given $k$, so it takes the positive eigenvalue of $T$. Set $k_x=k\cos\varphi$, $k_y=k\sin\varphi$, so that $k_x^2k_y^2=\tfrac14k^4\sin^22\varphi$. Then
\begin{equation}
E=Kk^2g,\quad g=\gamma_1-w,\quad w^2=A+B\sin^22\varphi,
\label{g}
\end{equation}
with $A=4\gamma_2^2$ and $B=3(\gamma_3^2-\gamma_2^2)$. The contour is $r(\varphi)=\sqrt{E_0/(Kg)}$. It is closed if $g>0$ at every angle. For $B>0$ the smallest $g$ is at [110], which requires $\gamma_1^2>A+B=\gamma_2^2+3\gamma_3^2$.

A polar curve has signed curvature
\begin{equation}
\kappa=\frac{r^2+2r'^2-rr''}{(r^2+r'^2)^{3/2}},
\end{equation}
positive for a circle. Put $u=1/r$. Then $r'=-u'/u^2$ and $r''=-u''/u^2+2u'^2/u^3$, and the numerator becomes $(u+u'')/u^3$. The sign of the dimensionless bend
\begin{equation}
b=\frac{u+u''}{u}
\end{equation}
therefore decides: negative means concave. At [100], where $u'=0$, $b=\kappa k_0$, with $k_0$ the radius there.

Since $u\propto\sqrt g$,
\begin{equation}
b=1+\frac{g''}{2g}-\frac{g'^2}{4g^2}.
\label{b}
\end{equation}
For small $\varphi$, $\sin^22\varphi\simeq4\varphi^2$ and
\begin{equation}
w\simeq2\gamma_2\sqrt{1+\frac{B\varphi^2}{\gamma_2^2}}\simeq2\gamma_2+\frac{B\varphi^2}{\gamma_2}.
\end{equation}
Hence $g(0)=\gamma_1-2\gamma_2$, $g'(0)=0$ and $g''(0)=-2B/\gamma_2$, so
\begin{equation}
b(0)=1-\frac{3(\gamma_3^2-\gamma_2^2)}{\gamma_2(\gamma_1-2\gamma_2)}.
\label{b0}
\end{equation}
The denominator is positive by assumption. Thus $b(0)<0$ is precisely condition~\eqref{crit}, and in this model it does not depend on $E_0$. Adding $3\gamma_2^2$ to both sides gives the shorter form
\begin{equation}
3\gamma_3^2>\gamma_2(\gamma_1+\gamma_2).
\label{short}
\end{equation}
Closure in the plane demands $3\gamma_3^2<(\gamma_1-\gamma_2)(\gamma_1+\gamma_2)$. Since $\gamma_1-\gamma_2>\gamma_2$, there is always a window of $\gamma_3$ in which the contour is both closed and dented.

\subsection*{(b) The rest of the contour, and the velocity}

Let $s=\sin2\varphi$, $c_2=\cos2\varphi$ and $q=A(A+B)$. Differentiating $w^2=A+Bs^2$ gives $ww'=2Bsc_2$. Since $Bs^2=w^2-A$ and $Bc_2^2=A+B-w^2$,
\begin{equation}
w'^2=\frac{4(w^2-A)(A+B-w^2)}{w^2}=4\Big[2A+B-w^2-\frac q{w^2}\Big].
\end{equation}
A second differentiation gives $w'^2+ww''=4B(c_2^2-s^2)=4(2A+B-2w^2)$, and therefore $w''=-4w+4q/w^3$. Multiply \eqref{b} by $g^2$ and use $g'=-w'$, $g''=-w''$:
\begin{align}
bg^2&=(\gamma_1-w)^2-\tfrac12(\gamma_1-w)w''-\tfrac14w'^2\nonumber\\
&=\gamma_1^2-2A-B+\frac{3q}{w^2}-\frac{2\gamma_1q}{w^3}\equiv F(w).
\label{F}
\end{align}
The terms in $\gamma_1w$ and $w^2$ have cancelled. The derivative $F'(w)=6q(\gamma_1-w)/w^4$ is positive for a closed contour.

If $\gamma_3>\gamma_2$, $w$ rises from $2\gamma_2$ at [100] to $W=\sqrt{A+B}$ at [110], so $F$ rises too. At [110],
\begin{equation}
F(W)=(\gamma_1-W)\Big(\gamma_1+W-\frac{2A}W\Big)>0,
\end{equation}
because $A<W^2$ makes the second factor larger than $\gamma_1-W$. When \eqref{crit} holds there is thus one inflection between [100] and [110]; when it fails the whole contour is convex. At equality the curvature vanishes at [100] and is positive beside it: a flat point without a dent.

If $\gamma_3<\gamma_2$, then $b(0)>1$ and [100] is convex, but $F$ falls towards [110] and may become negative. For $(\gamma_1,\gamma_2,\gamma_3)=(7,2.9,1)$ we have $A=33.64$, $W=3.38$ and $\gamma_1+W-2A/W=-9.5$, so that contour is concave at [110]. Condition \eqref{crit} then says nothing about the contour as a whole.

The limit $\gamma_2\to0$ at fixed $\gamma_1,\gamma_3$ is instructive. By \eqref{b0} the bend diverges as $-1/\gamma_2$. The inflection follows from $F=0$, whose leading balance is $w^3\simeq2\gamma_1AB/(\gamma_1^2-B)$. So $w\propto\gamma_2^{2/3}$, and the angle of the inflection shrinks in the same way. The concave arc becomes sharper and narrower together. The indentation as a whole does not shrink. For $\gamma_1=4.3$, $\gamma_3=1.4$ the point of largest $k_x$ stays near $29^\circ$ as $\gamma_2$ falls from 0.34 to 0.001, while its excess over $k_0$ grows from 12\,\% to 21\,\%. The dent tends to a re-entrant corner.

The velocity $\nabla_{\mathbf k}E/\hbar$ is normal to the contour. The normal makes the angle $\varphi-\arctan(r'/r)$ with [100]. Near $\varphi=0$, $r'/r=-u'/u\simeq-(u''/u)\varphi$, so the velocity angle is
\begin{equation}
\theta_v\simeq\Big(1+\frac{u''}u\Big)\varphi=b(0)\,\varphi .
\end{equation}
When the contour is dented, a hole whose wave vector leans slightly to one side of [100] moves to the other side. Near $\mathbf k=(k_0,0,0)$ the energy is even in $k_y$ and $k_z$ and unchanged by a quarter turn about [100]. Its quadratic part is then proportional to $k_y^2+k_z^2$, so the dent has the same curvature in every plane containing [100].

\subsection*{(c) Silicon, germanium and gallium arsenide}

For Ge the two sides of \eqref{crit} are
\begin{equation}
3(5.7^2-4.2^2)=44.55,\qquad4.2\,(13-8.4)=19.32,
\end{equation}
so $b(0)=1-44.55/19.32=-1.31$. With $K=38.10$ meV\,nm$^2$, the radius is $k_0=\sqrt{25/(38.10\times4.6)}=0.378$ nm$^{-1}$. The same steps give:

\begin{center}
\begin{tabular}{lccc}
 & Si & Ge & GaAs\\ \hline
left side of \eqref{crit} & 5.53 & 44.55 & 12.00\\
right side of \eqref{crit} & 1.23 & 19.32 & 5.88\\
$b(0)$ & $-3.50$ & $-1.31$ & $-1.04$\\
critical $\gamma_3$ & 0.73 & 4.91 & 2.52\\
$k_0$ (nm$^{-1}$) & 0.426 & 0.378 & 0.484\\
inflection angle & $10.3^\circ$ & $17.1^\circ$ & $15.5^\circ$
\end{tabular}
\end{center}

All three contours are concave at [100]. Silicon has the strongest bend and, in the four-band model, the narrowest concave arc. Measured to the point of largest $k_x$, the dents are of similar half-width: $29^\circ$, $32^\circ$ and $29^\circ$. A wave vector $1^\circ$ from [100] gives a velocity at $-3.5^\circ$ in Si, $-1.3^\circ$ in Ge and $-1.0^\circ$ in GaAs.

The parameters are rounded typical values, so the margin matters. The difference of the two sides of \eqref{short} falls with $\gamma_1$ and $\gamma_2$ and rises with $\gamma_3$. The worst case of a 5\,\% error in each is therefore $\gamma_1,\gamma_2$ too small and $\gamma_3$ too large in the list. For GaAs this leaves $3(2.755)^2=22.8$ against $2.205(7.35+2.205)=21.1$; for Ge it leaves 88.0 against 79.6. Both remain concave, as does Si. Adverse errors of 10\,\% in all three would reverse the verdict for GaAs (20.4 against 23.1) and for Ge (79.0 against 87.4).

\subsection*{(d) What the four-band model leaves out}

\paragraph{Split-off band.} In the six-band model, $p$-like states $X,Y,Z$ have diagonal energies $K[(\gamma_1+4\gamma_2)k_i^2+(\gamma_1-2\gamma_2)(k^2-k_i^2)]$, couplings $6K\gamma_3k_ik_j$, and the spin-orbit term $\tfrac\Delta3(1-\mathbf l\cdot\boldsymbol\sigma)$, where $\mathbf l$ is the orbital angular momentum in units of $\hbar$ and $\Delta$ the splitting. On the [100] axis, with spin quantized along $x$, $h=(Y+iZ)\!\uparrow\!/\sqrt2$ has $\mathbf l\cdot\boldsymbol\sigma=1$ and energy $K(\gamma_1-2\gamma_2)k_0^2$, free of $\Delta$.

A small $k_y$ adds the average of the $Y$ and $Z$ energies, $K(\gamma_1+\gamma_2)k_y^2$. It also couples $h$ to $X\!\uparrow$ with strength $6K\gamma_3k_0k_y/\sqrt2$. Spin-orbit coupling mixes $X\!\uparrow$ with $(Y+iZ)\!\downarrow\!/\sqrt2$. Relative to the energy of $h$, this pair has the matrix
\begin{equation}
M=\begin{pmatrix}6\gamma_2Kk_0^2+\Delta/3&-\sqrt2\Delta/3\\-\sqrt2\Delta/3&2\Delta/3\end{pmatrix},\qquad\det M=4\gamma_2Kk_0^2\Delta .
\end{equation}
Hence $(M^{-1})_{XX}=(2\Delta/3)/\det M=1/(6\gamma_2Kk_0^2)$: the splitting cancels. The second-order shift is $-18K^2\gamma_3^2k_0^2k_y^2/(6\gamma_2Kk_0^2)$, and the total coefficient of $k_y^2$ is
\begin{equation}
K\Big(\gamma_1+\gamma_2-\frac{3\gamma_3^2}{\gamma_2}\Big).
\label{ct}
\end{equation}
The time-reversed partner of $h$ couples to a separate pair and obtains the same shift. For $E\simeq K(ak_x^2+ck_y^2)$ near the axis, the contour has $b(0)=c/a$. Dividing \eqref{ct} by $K(\gamma_1-2\gamma_2)$ reproduces \eqref{b0}. The criterion thus holds in the six-band model for any $\Delta>0$.

Away from the axis the contour does change. At 25 meV, with the rough value $\Delta=44$ meV, the [110] radius of Si grows from 0.595 to 0.886 nm$^{-1}$, by 49\,\%, and the inflection moves from $10^\circ$ to $25^\circ$. The four-band shape of the silicon contour is therefore poor at this energy, although its curvature at [100] is right within the six-band model. With $\Delta=290$ and 340 meV, the [110] radii of Ge and GaAs grow by 8\,\% and 4\,\%. These off-axis numbers are sensitive to the rounding of the parameters. With $(4.285,0.339,1.446)$ for Si the growth is 74\,\% and the inflection lies at $29^\circ$.

\paragraph{Conduction band.} Adding the $s$-like conduction band, with the heavy- and light-hole parameters at $k\to0$ held fixed, changes $b(0)$ from $-1.306$ to $-1.323$ in Ge and from $-1.041$ to $-1.053$ in GaAs. These are changes of about 1\,\%, for rough direct gaps of 0.8 and 1.4 eV and a Kane energy of 26 eV.

\paragraph{Missing inversion symmetry.} GaAs permits a cubic spin term, which for $k_z=0$ is $\beta(k_xk_y^2J_x-k_x^2k_yJ_y)$. Quantize $J$ along $x$; the heavy states have $m=\tfrac32\sigma$ with $\sigma=\pm1$. The first part shifts them by $\tfrac32\sigma\beta k_0k_y^2$. The second acts together with the $\gamma_3$ term of \eqref{H}. Between $m=\tfrac32\sigma$ and $\tfrac12\sigma$, $J_xJ_y+J_yJ_x$ equals $2\sigma J_y$, so the coupling is $-4\sigma Kk_0k_y\,[\gamma_3+\sigma\beta k_0/(4K)]\,J_y$. With $|\langle J_y\rangle|^2=\tfrac34$ and the light-heavy gap $4\gamma_2Kk_0^2$, second order gives
\begin{equation}
b_\sigma=\frac{\gamma_1+\gamma_2+\dfrac{3\sigma\beta k_0}{2K}-\dfrac3{\gamma_2}\Big(\gamma_3+\dfrac{\sigma\beta k_0}{4K}\Big)^2}{\gamma_1-2\gamma_2}.
\end{equation}
For a rough $\beta=80$ meV\,nm$^3$, $\beta k_0/(4K)=0.254$, and the two spin branches have $b=-1.28$ and $-0.87$. Both remain concave, but the changes, about 20\,\% of $b(0)$, far exceed that from the conduction band. The curvature now also depends on the plane: in the plane through [100] halfway between $k_z=0$ and $k_y=0$, both branches have $b\simeq-1.07$. These values are for the cubic term alone. GaAs also permits a term linear in $k$, with a rough coefficient of 0.34 meV\,nm, which splits the two heavy states linearly in $k_y$ and dominates close to the axis. With it, both branches have $b\simeq-1.07$ near [100] and their velocities are tilted by about $\pm0.6^\circ$, so one branch does not show the reversed velocity within about half a degree of the axis. The spread due to $\beta$ reappears only a few degrees away. Both branches stay concave. Strain and further bands are not included.

\paragraph{Collisions.} Along the tangent line $k_x=k_0$ the energy first falls below 25 meV, by at most 5.2 meV in Si, 4.8 meV in Ge and 3.1 meV in GaAs in the four-band model. Compare this depth with $\hbar/\tau$, where $\tau=\mu m/e$ is estimated from rough 300 K mobilities $\mu$ of 450, 1900 and 400 cm$^2$/Vs and the [100] masses $m=m_0/(\gamma_1-2\gamma_2)$. The broadenings are about 9, 3 and 8 meV. By this estimate the dent is blurred at room temperature in GaAs and only moderately resolved in Ge. Coupling to the split-off band leaves the heavy-hole energy on the [100] axis unchanged but lowers it elsewhere on this tangent line, so the dips are deeper in the six-band model: 10.4 meV in Si, 6.0 meV in Ge and 3.7 meV in GaAs. This does not alter the conclusions for Ge and GaAs. In Si the depth and the broadening are about equal when the [100] mass is used. The 300 K heavy-hole conductivity mass of the six-band model, $3\hbar^2k_BT/\langle|\nabla_{\mathbf k}E|^2\rangle\approx0.40\,m_0$, would lower the broadening to about 6.5 meV (the density-of-states mass, $0.78\,m_0$, is not the one that enters the mobility), so this estimate does not settle how well the dent is resolved. The depths also depend on the rounding of the parameters: the sets $(4.285,0.339,1.446)$, $(13.38,4.24,5.69)$ and $(6.98,2.06,2.93)$ give six-band depths of 12.0, 4.2 and 4.7 meV. A mobility also gives a transport time, which need not equal the lifetime that sets the broadening. The concavity is a property of the bands; whether it shows in a measurement also depends on scattering.

\section*{Values computed for the example and the checks}
\begin{verbatim}
hbar^2/(2 m0) = 38.100 meV nm^2
contour energy = 25.0 meV; kT at 300 K = 25.85 meV
quantity                                          Si        Ge      GaAs
gamma1 (rough input)                           4.300    13.000     7.000
gamma2 (rough input)                           0.340     4.200     2.100
gamma3 (rough input)                           1.400     5.700     2.900
left side 3(g3^2-g2^2)                         5.533    44.550    12.000
right side g2(g1-2g2)                          1.231    19.320     5.880
left/right                                     4.496     2.306     2.041
critical gamma3                                0.725     4.907     2.524
bend at [100], diagonalized                   -3.496    -1.306    -1.041
bend at [100], formula                        -3.496    -1.306    -1.041
heavy-hole mass along [100] [m0]               0.276     0.217     0.357
radius along [100] [1/nm]                      0.426     0.378     0.484
radius along [110], 4-band [1/nm]              0.595     0.538     0.649
radius along [110], 6-band [1/nm]              0.886     0.580     0.673
dent edge angle, 4-band [deg]                 10.349    17.094    15.482
dent edge angle, 6-band [deg]                 25.262    20.132    17.078
velocity angle for k at 1 deg [deg]           -3.457    -1.304    -1.039
dent depth on tangent, 4-band [meV]            5.209     4.765     3.121
split-off energy (rough input) [meV]          44.000   290.000   340.000
mobility 300 K (rough input) [cm2/Vs]        450.000  1900.000   400.000
scattering time [fs]                          70.678   234.841    81.223
collision broadening hbar/tau [meV]            9.313     2.803     8.104
verdict at [100]                             concave   concave   concave
verdict unchanged for all +-5 % changes of the three gammas
Kane energy (rough input) = 26 eV
Ge: direct gap (rough input) 0.8 eV, 8-band bend at [100] -1.323
GaAs: direct gap (rough input) 1.4 eV, 8-band bend at [100] -1.053
GaAs cubic spin coefficient (rough input) = 80 meV nm^3
GaAs bend at [100], two spin branches: -1.281, -0.866
\end{verbatim}
